# Linear shrinkage and lifetime of an isolated spherical amorphous pocket: test program

```python
"""Shrinkage of an isolated spherical amorphous pocket in a crystal.

Result under test: if atoms leave the pocket at a rate k per unit interface
area, dN/dt = -k*A, then r(t) = r0 - v*t with v = k*Omega, and the lifetime
is tau = r0/v.
N: amorphous atoms, A: interface area, Omega: volume per atom,
r: radius, r0: initial radius, v: interface speed.
Lengths are in nm, times in s, energies in eV, temperatures in K.
Also tested: single-atom statistics and direction-dependent speed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from mpmath import zeta

kB = const.k / const.e
T = 823.0
speed_prefactor = 5.0e15
barrier = 2.7
Omega = 0.02
r0 = 3.0


def planar_speed(temperature, energy=barrier):
    return speed_prefactor * np.exp(-energy / (kB * temperature))


v = planar_speed(T)
k = v / Omega
tau = r0 / v
N0 = 4 * np.pi * r0**3 / (3 * Omega)


# Geometry: volume from slices, area from rings on the surface.
def slice_volume(r):
    return quad(lambda z: np.pi * (r*r - z*z), -r, r)[0]


def ring_area(r):
    return quad(lambda a: 2*np.pi*r*r*np.sin(a), 0, np.pi)[0]


for radius in (0.7, 3.0, 8.0):
    d = 1e-3 * radius
    slope = (slice_volume(radius+d) - slice_volume(radius-d)) / (2*d)
    assert abs(slope / ring_area(radius) - 1) < 1e-5


# Atom-number equation integrated without using the radius law.
def area_from_atoms(n):
    radius = (3 * Omega * max(n, 0.0) / (4*np.pi))**(1/3)
    return 4 * np.pi * radius**2


times = np.linspace(0, 0.95*tau, 20)
path = solve_ivp(lambda t, y: [-k*area_from_atoms(y[0])],
                 (0, times[-1]), [N0], t_eval=times,
                 rtol=1e-10, atol=1e-9)
assert path.success
radius_path = (3*Omega*path.y[0] / (4*np.pi))**(1/3)
radius_error = np.max(np.abs(radius_path - (r0 - v*times)))
assert radius_error < 1e-5 * r0

lifetimes = []
for start in (1.5, 3.0, 6.0):
    atoms = 4*np.pi*start**3 / (3*Omega)
    life = quad(lambda n: 1/(k*area_from_atoms(n)), 0, atoms,
                limit=200)[0]
    assert abs(life*v/start - 1) < 1e-5
    lifetimes.append(life)

# Atoms leave one by one, with independent exponential waiting times.
count = int(round(N0))
n = np.arange(1, count+1, dtype=float)
area_one = (36*np.pi*Omega**2)**(1/3)
waits = 1 / (k * area_one * n**(2/3))
tau_count = 3*count**(1/3) / (k*area_one)
mean_formula = tau_count * (1 + float(zeta(2/3))/(3*count**(1/3))
                            + 1/(6*count))
assert abs(waits.sum()/mean_formula - 1) < 1e-6
spread_formula = np.sqrt(np.sum(waits**2))
rng = np.random.default_rng(7)
samples = rng.standard_exponential((1500, count)) @ waits
assert abs(samples.mean()/mean_formula - 1) < 0.005
assert abs(samples.std()/spread_formula - 1) < 0.12


# Two-dimensional pocket, radius 1, with speed 0.2 + 0.8*cos(2*angle)^2.
# A monotone level-set scheme is used; its artificial viscosity makes the
# pocket vanish slightly early, by an amount that falls with grid spacing.
def directional_pocket(h):
    half = int(round(1.6/h))
    x = np.arange(-half, half+1) * h
    X, Y = np.meshgrid(x, x, indexing="ij")
    u = np.minimum(np.hypot(X, Y) - 1, 0.5)
    alpha = 1.8
    dt = 0.9*h / (2*alpha)
    t, half_time_area = 0.0, None
    while u.min() < 0 and t < 3:
        east, west = np.roll(u, -1, 0), np.roll(u, 1, 0)
        north, south = np.roll(u, -1, 1), np.roll(u, 1, 1)
        px2 = ((east-west)/(2*h))**2
        py2 = ((north-south)/(2*h))**2
        p2 = px2 + py2 + 1e-30
        speed = 0.2 + 0.8*((px2-py2)/p2)**2
        u = (u + dt*speed*np.sqrt(p2)
             + dt*alpha/(2*h)*(east+west+north+south-4*u))
        t += dt
        if half_time_area is None and t >= 0.5:
            half_time_area = np.count_nonzero(u < 0)*h*h
    return t, half_time_area


coarse_life, _ = directional_pocket(0.02)
fine_life, fine_area = directional_pocket(0.01)
angles = np.linspace(0, 2*np.pi, 4000, endpoint=False)
mean_speed = np.mean(0.2 + 0.8*np.cos(2*angles)**2)
# Ten percent allows for the artificial viscosity of the fine grid.
assert abs(fine_life - 1) < 0.10
assert abs(fine_life - 1) < abs(coarse_life - 1)
assert np.pi*0.5**2 < fine_area < (2*0.5)**2

# Curvature adds 2*sigma*Omega/r to the driving energy per atom.
# The lifetime integrals stop just above zero radius, so the values for a
# fixed forward rate come out slightly low.
sigma_si = 0.4
sigma = sigma_si / const.e * 1e-18
drive = 0.1
capillary = 2*sigma*Omega


def curved_lifetime(start, shared_barrier):
    def inverse_speed(r):
        total = drive + capillary/r
        if shared_barrier:
            ratio = np.sinh(total/(2*kB*T))/np.sinh(drive/(2*kB*T))
        else:
            ratio = np.expm1(-total/(kB*T))/np.expm1(-drive/(kB*T))
        return 1/(v*ratio)
    return quad(inverse_speed, 0.01, start, limit=200)[0]


fixed3, fixed6 = (curved_lifetime(r, False) for r in (3.0, 6.0))
shared3, shared6 = (curved_lifetime(r, True) for r in (3.0, 6.0))
assert shared3 < fixed3 < tau
assert fixed6/fixed3 > 2.005 and shared6/shared3 > 2.005

# Other sensitivities of the example.
hot_factor = planar_speed(T+10)/v
barrier_factor = planar_speed(T, barrier-0.05)/v
ramp_rate = 50.0
ramp_loss = quad(planar_speed, 673.0, T)[0]/ramp_rate

print(f"temperature: {T:.0f} K; kB*T: {kB*T:.5f} eV")
print(f"speed prefactor: {speed_prefactor:.1e} nm/s")
print(f"regrowth barrier: {barrier:.2f} eV")
print(f"volume per atom: {Omega:.3f} nm^3")
print(f"initial radius: {r0:.1f} nm")
print(f"initial atom number: {N0:.0f}")
print(f"interface speed: {v:.4f} nm/s")
print(f"areal rate k: {k:.3f} atoms/(nm^2 s)")
print(f"lifetime: {tau:.2f} s = {tau/60:.3f} min")
for fraction in (0.25, 0.5, 0.75):
    i_radius = np.interp(fraction*tau, times, radius_path)
    i_atoms = 4*np.pi*i_radius**3/(3*Omega)
    print(f"at {fraction:.2f} lifetime ({fraction*tau:.2f} s): "
          f"radius {i_radius:.3f} nm, atoms {i_atoms:.0f}")
print(f"largest radius error of ODE test: {radius_error:.1e} nm")
for start, life in zip((1.5, 3.0, 6.0), lifetimes):
    print(f"quadrature lifetime, radius {start:.1f} nm: {life:.2f} s")
print(f"zeta(2/3): {float(zeta(2/3)):.4f}")
print(f"single-atom mean lifetime, exact sum: {waits.sum():.2f} s")
print(f"single-atom mean / continuum: {waits.sum()/tau_count:.4f}")
print(f"single-atom standard deviation: {spread_formula:.3f} s")
print(f"sampled mean, 1500 pockets: {samples.mean():.2f} s")
print(f"sampled standard deviation: {samples.std():.3f} s")
print("directional 2D test: radius 1, largest speed 1 (no units)")
print(f"  lifetime, spacing 0.02: {coarse_life:.3f}")
print(f"  lifetime, spacing 0.01: {fine_life:.3f}")
print(f"  lifetime if mean speed ruled: {1/mean_speed:.3f}")
print(f"  area at time 0.5, finer grid (slightly low): {fine_area:.3f}")
print(f"  inner circle and outer square: {np.pi/4:.3f}, {1.0:.3f}")
print(f"cube/sphere volume bound: {6/np.pi:.3f}")
print(f"interface energy: {sigma_si:.1f} J/m^2")
print(f"planar driving energy: {drive:.2f} eV/atom")
print(f"curvature energy at 3 nm: {capillary/r0:.4f} eV/atom")
print(f"curved lifetime, fixed forward rate, 3 nm: {fixed3:.2f} s")
print(f"curved lifetime, fixed forward rate, 6 nm: {fixed6:.2f} s")
print(f"curved lifetime, shared barrier, 3 nm: {shared3:.2f} s")
print(f"curved lifetime, shared barrier, 6 nm: {shared6:.2f} s")
print(f"speed factor for +10 K: {hot_factor:.3f}")
print(f"speed factor for -0.05 eV barrier: {barrier_factor:.3f}")
print(f"radius lost in ramp 673 to 823 K at {ramp_rate:.0f} K/s: "
      f"{ramp_loss:.4f} nm")
print("done: every assertion held")
```

Output:

```
temperature: 823 K; kB*T: 0.07092 eV
speed prefactor: 5.0e+15 nm/s
regrowth barrier: 2.70 eV
volume per atom: 0.020 nm^3
initial radius: 3.0 nm
initial atom number: 5655
interface speed: 0.1462 nm/s
areal rate k: 7.312 atoms/(nm^2 s)
lifetime: 20.51 s = 0.342 min
at 0.25 lifetime (5.13 s): radius 2.250 nm, atoms 2386
at 0.50 lifetime (10.26 s): radius 1.500 nm, atoms 707
at 0.75 lifetime (15.39 s): radius 0.750 nm, atoms 88
largest radius error of ODE test: 6.2e-11 nm
quadrature lifetime, radius 1.5 nm: 10.26 s
quadrature lifetime, radius 3.0 nm: 20.51 s
quadrature lifetime, radius 6.0 nm: 41.03 s
zeta(2/3): -2.4476
single-atom mean lifetime, exact sum: 19.58 s
single-atom mean / continuum: 0.9542
single-atom standard deviation: 0.711 s
sampled mean, 1500 pockets: 19.58 s
sampled standard deviation: 0.690 s
directional 2D test: radius 1, largest speed 1 (no units)
  lifetime, spacing 0.02: 0.970
  lifetime, spacing 0.01: 0.985
  lifetime if mean speed ruled: 1.667
  area at time 0.5, finer grid (slightly low): 0.949
  inner circle and outer square: 0.785, 1.000
cube/sphere volume bound: 1.910
interface energy: 0.4 J/m^2
planar driving energy: 0.10 eV/atom
curvature energy at 3 nm: 0.0333 eV/atom
curved lifetime, fixed forward rate, 3 nm: 16.93 s
curved lifetime, fixed forward rate, 6 nm: 35.77 s
curved lifetime, shared barrier, 3 nm: 9.29 s
curved lifetime, shared barrier, 6 nm: 25.31 s
speed factor for +10 K: 1.579
speed factor for -0.05 eV barrier: 2.024
radius lost in ramp 673 to 823 K at 50 K/s: 0.0601 nm
done: every assertion held
```
